# Counting leakage electrons in a 20 nm hafnia capacitor: a numerical check

```python
# Result under test: a steady leakage density J through area A means
# r = J*A/e electron transits per second on average; for 1e-7 A/cm2 and
# a 20 nm square this is about 2.5 per second.
# e: elementary charge; F: long-time variance/mean of the transit count;
# E: electric field; d: film thickness; kT: thermal energy.
# Material parameters are rough values for hafnia between TiN electrodes.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

e = sc.e
J_cm2 = 1e-7             # A/cm2
side_nm = 20.0
d_nm = 10.0
voltage = 1.0            # V
T_room, T_hot = 300.0, 358.0
k_static, k_optical = 30.0, 4.0
Pr_uC = 20.0             # uC/cm2
trap_depth = 1.0         # eV
barrier = 2.0            # eV, electrode Fermi level to film band edge
mass_ratio = 0.2
electrode_depth = 2.0    # eV, model band bottom below Fermi level
breakdown_MV = 4.0       # MV/cm
path_density = 1e12      # active leakage paths per cm2
log_width = 1.0          # log-normal width of path strengths
rng = np.random.default_rng(12)

# Mean transit rate
area_cm2 = (side_nm * 1e-7)**2
current = J_cm2 * area_cm2
rate = current / e

# Image charges of a charge sheet between plates, from Poisson's equation
trap_fraction = 0.3
n_cells = 200
h = 1 / n_cells
laplace = (2*np.eye(n_cells-1) - np.eye(n_cells-1, k=1)
           - np.eye(n_cells-1, k=-1)) / h**2
source = np.zeros(n_cells-1)
source[round(trap_fraction*n_cells)-1] = 1/h
potential = np.linalg.solve(laplace, source)
image_left, image_right = potential[0]/h, potential[-1]/h
assert abs(image_right - trap_fraction) < 1e-9
assert abs(image_left - (1-trap_fraction)) < 1e-9

# Random hops through a trap must give back the original current density
cycles = 200000
fill_wait = rng.exponential(1/(2*rate), cycles)
empty_wait = rng.exponential(1/(2*rate), cycles)
circuit_charge = e * cycles * (image_right + image_left)
J_simulated_SI = (circuit_charge / np.sum(fill_wait+empty_wait)
                  / (side_nm*1e-9)**2)
J_simulated = J_simulated_SI / 1e4
assert abs(J_simulated/J_cm2 - 1) < 0.01  # sampling error about 0.2 percent


def count_distribution(step_rates, time, max_count):
    """Master equation for cycles of one-way random steps, without returns."""
    steps = len(step_rates)
    size = steps * max_count
    generator = np.zeros((size, size))
    for state in range(size-1):
        k = step_rates[state % steps]
        generator[state, state] -= k
        generator[state+1, state] += k
    probability = expm(generator*time)[:, 0]
    return probability.reshape(max_count, steps).sum(axis=1)


def poisson(n, mean):
    return mean**n * math.exp(-mean) / math.factorial(n)


direct_counts = count_distribution([rate], 1.0, 40)
for n in range(12):
    assert abs(direct_counts[n] - poisson(n, rate)) < 1e-10


def fano(fill, empty):
    return (fill**2 + empty**2) / (fill+empty)**2


fano_values = {}
for ratio in (1.0, 10.0):
    fill, empty = rate*(1+1/ratio), rate*(1+ratio)
    moments = []
    for time in (10.0, 20.0):
        p = count_distribution([fill, empty], time, 130)
        n = np.arange(len(p))
        mean = p @ n
        moments.append((mean, p @ (n-mean)**2))
    mean_growth = moments[1][0] - moments[0][0]
    var_growth = moments[1][1] - moments[0][1]
    fano_values[ratio] = fano(fill, empty)
    assert abs(mean_growth/10/rate - 1) < 1e-6
    assert abs(var_growth/mean_growth - fano_values[ratio]) < 1e-6

# Paths thrown at random on a large sheet, sorted into small devices
mean_paths = path_density * area_cm2
empty_probability = math.exp(-mean_paths)
spread_equal = 1/math.sqrt(mean_paths)
spread_unequal = math.sqrt(math.exp(log_width**2)/mean_paths)
grid = 200
total_paths = round(mean_paths*grid**2)
device = (rng.integers(0, grid, total_paths)*grid
          + rng.integers(0, grid, total_paths))
strength = rng.lognormal(0, log_width, total_paths)
number = np.bincount(device, minlength=grid**2)
leak = np.bincount(device, weights=strength, minlength=grid**2)
assert abs(np.mean(number == 0) - empty_probability) < 0.003
assert abs(number.std()/number.mean()/spread_equal - 1) < 0.03
# Heavy upper tail makes the sampled spread uncertain by about 1 percent
assert abs(leak.std()/leak.mean()/spread_unequal - 1) < 0.06

# Purely thermal Poole-Frenkel escape with fixed trap filling. With the
# barrier, trap depth and mass above, tunnelling and slow trap filling would
# strongly change the heating and field factors and the discharge time.
field = voltage/(d_nm*1e-9)


def lowering(E):
    return math.sqrt(e*E/(math.pi*sc.epsilon_0*k_optical))


for test_field in (field, 1.1*field):
    def minus_energy(x_nm):
        x = x_nm*1e-9
        return e/(4*math.pi*sc.epsilon_0*k_optical*x) + test_field*x
    top = minimize_scalar(minus_energy, bounds=(0.1, 10), method='bounded')
    assert abs(top.fun - lowering(test_field)) < 1e-6


def pf_relative(E, T):
    return E*math.exp(-(trap_depth-lowering(E))*e/(sc.k*T))


pf_reference = pf_relative(field, T_room)
hot_factor = pf_relative(field, T_hot)/pf_reference
field_factor = pf_relative(1.1*field, T_room)/pf_reference

# Stored charge and loss of the first tenth of it, for a film cut to the
# size of the plates and with the fringing field neglected
permittivity = sc.epsilon_0*k_static
area_SI = area_cm2*1e-4
capacitance = permittivity*area_SI/(d_nm*1e-9)
stored_electrons = capacitance*voltage/e
switched_electrons = 2*Pr_uC*1e-6*area_cm2/e
hold_time = permittivity*field/(J_cm2*1e4)
assert abs(hold_time - stored_electrons/rate) < 1e-8*hold_time
tenth_constant = 0.1*hold_time
tenth_pf = quad(lambda E: permittivity*pf_reference
                / (J_cm2*1e4*pf_relative(E, T_room)),
                0.9*field, field)[0]
assert tenth_pf > tenth_constant

# Direct tunnelling through the complete film, with the transmission set by
# the energy of motion across it alone. Conserving momentum along the film,
# with its lighter mass, would lower the current several times.
m_film = mass_ratio*sc.m_e


def wkb_exponent(energy):
    left = np.maximum(barrier-energy, 0)*e
    right = np.maximum(barrier-voltage-energy, 0)*e
    return (4*math.sqrt(2*m_film)/(3*sc.hbar*e*field)
            * (left**1.5-right**1.5))


# Wave equation at the Fermi energy, integrated back from the exit side
wave_factor = 2*m_film*e/sc.hbar**2*1e-18       # 1/(eV nm2)
k_left = math.sqrt(wave_factor*electrode_depth)
k_right = math.sqrt(wave_factor*(electrode_depth+voltage))


def wave(x, y):
    return [y[1], wave_factor*(barrier-voltage*x/d_nm)*y[0]]


solution = solve_ivp(wave, (d_nm, 0), [1+0j, 1j*k_right],
                     rtol=1e-8, atol=1e-10)
psi, slope = solution.y[:, -1]
incident = (psi + slope/(1j*k_left))/2
log_transmission = math.log(k_right/k_left) - 2*math.log(abs(incident))
fermi_exponent = float(wkb_exponent(0.0))
# WKB omits an interface prefactor of order one to ten
assert abs(log_transmission + fermi_exponent) < 2.5

kT_eV = sc.k*T_room/e
energies = np.linspace(-electrode_depth, 4.0, 12001)
supply = (np.logaddexp(0, -energies/kT_eV)
          - np.logaddexp(0, -(energies+voltage)/kT_eV))
prefactor = e*sc.m_e*sc.k*T_room/(2*math.pi**2*sc.hbar**3)
J_tunnel = prefactor*e*simpson(np.exp(-wkb_exponent(energies))*supply,
                               x=energies)/1e4
# Unit transmission above a 0.5 eV step must give thermionic emission
thermal = prefactor*e*quad(lambda u: math.log1p(math.exp(-u/kT_eV)),
                           0.5, 2.0, epsabs=1e-18)[0]
richardson = 4*math.pi*sc.m_e*sc.k**2*e/sc.h**3
assert abs(thermal/(richardson*T_room**2*math.exp(-0.5/kT_eV))-1) < 1e-5
assert J_tunnel < 1e-3*J_cm2


def show(label, value, unit=''):
    print(f'{label}: {value:.4g} {unit}'.rstrip())


show('Leakage density', J_cm2, 'A/cm2')
show('Side length', side_nm, 'nm')
show('Area', area_cm2, 'cm2')
show('Elementary charge', e, 'C')
show('Current', current, 'A')
show('Mean transit rate', rate, '1/s')
show('Mean interval', 1/rate, 's')
show('Trap position x/d', trap_fraction)
show('Circuit charge, first hop', image_right, 'e')
show('Circuit charge, second hop', image_left, 'e')
show('J from simulated hops', J_simulated, 'A/cm2')
for n in range(4):
    show(f'Poisson probability of {n} in 1 s', poisson(n, rate))
show('F, equal trap rates', fano_values[1.0])
show('F, trap rates 1:10', fano_values[10.0])
show('Time for 10% standard error, F=1', 1/(rate*0.1**2), 's')
show('Time for 10% standard error, equal trap rates',
     fano_values[1.0]/(rate*0.1**2), 's')
show('Path density', path_density, '1/cm2')
show('Mean paths per device', mean_paths)
show('Probability of no path', empty_probability)
show('Relative device spread, equal paths', spread_equal)
show('Log-width of path strengths', log_width)
show('Relative device spread, unequal paths', spread_unequal)
show('Film thickness', d_nm, 'nm')
show('Voltage', voltage, 'V')
show('Field', field/1e8, 'MV/cm')
show('Static relative permittivity', k_static)
show('Capacitance', capacitance, 'F')
show('Linear stored charge', stored_electrons, 'electrons')
show('Remanent polarization', Pr_uC, 'uC/cm2')
show('Polarization reversal charge', switched_electrons, 'electrons')
show('Linear charge / initial leakage', hold_time, 's')
show('First 10% lost, constant leakage', tenth_constant, 's')
show('First 10% lost, Poole-Frenkel', tenth_pf, 's')
show('Voltage step per electron', 1000*e/capacitance, 'mV')
show('Trap depth', trap_depth, 'eV')
show('Optical relative permittivity', k_optical)
show('Poole-Frenkel lowering', lowering(field), 'eV')
show('Room temperature', T_room, 'K')
show('Hot temperature', T_hot, 'K')
show('Heating factor, thermal escape, fixed filling', hot_factor)
show('Hot rate, thermal escape, fixed filling', rate*hot_factor, '1/s')
show('Factor for 10% more field, thermal escape, fixed filling', field_factor)
show('Area change for 1 nm longer sides',
     100*((side_nm+1)**2/side_nm**2-1), '%')
show('Electrode barrier', barrier, 'eV')
show('Tunnelling mass', mass_ratio, 'electron masses')
show('WKB exponent at Fermi level', fermi_exponent)
show('Log transmission from wave equation', log_transmission)
show('Direct tunnelling density', J_tunnel, 'A/cm2')
show('Direct tunnelling / leakage', J_tunnel/J_cm2)
show('Rough breakdown field', breakdown_MV, 'MV/cm')
show('Field / breakdown field', field/1e8/breakdown_MV)
print('tests ok')
```

Printed output:

```
Leakage density: 1e-07 A/cm2
Side length: 20 nm
Area: 4e-12 cm2
Elementary charge: 1.602e-19 C
Current: 4e-19 A
Mean transit rate: 2.497 1/s
Mean interval: 0.4005 s
Trap position x/d: 0.3
Circuit charge, first hop: 0.3 e
Circuit charge, second hop: 0.7 e
J from simulated hops: 9.989e-08 A/cm2
Poisson probability of 0 in 1 s: 0.08236
Poisson probability of 1 in 1 s: 0.2056
Poisson probability of 2 in 1 s: 0.2567
Poisson probability of 3 in 1 s: 0.2136
F, equal trap rates: 0.5
F, trap rates 1:10: 0.8347
Time for 10% standard error, F=1: 40.05 s
Time for 10% standard error, equal trap rates: 20.03 s
Path density: 1e+12 1/cm2
Mean paths per device: 4
Probability of no path: 0.01832
Relative device spread, equal paths: 0.5
Log-width of path strengths: 1
Relative device spread, unequal paths: 0.8244
Film thickness: 10 nm
Voltage: 1 V
Field: 1 MV/cm
Static relative permittivity: 30
Capacitance: 1.063e-17 F
Linear stored charge: 66.32 electrons
Remanent polarization: 20 uC/cm2
Polarization reversal charge: 998.6 electrons
Linear charge / initial leakage: 26.56 s
First 10% lost, constant leakage: 2.656 s
First 10% lost, Poole-Frenkel: 4.189 s
Voltage step per electron: 15.08 mV
Trap depth: 1 eV
Optical relative permittivity: 4
Poole-Frenkel lowering: 0.3795 eV
Room temperature: 300 K
Hot temperature: 358 K
Heating factor, thermal escape, fixed filling: 48.85
Hot rate, thermal escape, fixed filling: 122 1/s
Factor for 10% more field, thermal escape, fixed filling: 2.252
Area change for 1 nm longer sides: 10.25 %
Electrode barrier: 2 eV
Tunnelling mass: 0.2 electron masses
WKB exponent at Fermi level: 55.86
Log transmission from wave equation: -54.61
Direct tunnelling density: 3.989e-17 A/cm2
Direct tunnelling / leakage: 3.989e-10
Rough breakdown field: 4 MV/cm
Field / breakdown field: 0.25
tests ok
```
